# Why semilocal exchange overpolarizes long chains: missing counter-drift and small gap: a program that tests the result

```python
"""
Result under test: in long bond-alternating chains semilocal exchange gives a
larger longitudinal polarizability than Hartree-Fock (HF); a local potential
made from exact exchange (EXX) removes most of the excess, and its response has
a drift along the chain that opposes the applied field.

Symbols (Hartree atomic units): x position, F field (electron potential +F x),
w soft-Coulomb repulsion 1/sqrt(u^2+1), n density, P spin-summed density matrix,
chi Kohn-Sham density response, alpha = -(sum of x * induced population)/F,
drift g = slope of the induced exchange potential divided by F.
Model densities are stored as populations of grid points (density * spacing).
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.special import iti0k0, k0
from pyscf import dft, gto, mp, scf

SHORT, LONG, PADDING = 2.0, 3.5, 10.0
PERIOD = SHORT + LONG
MODEL_FIELD = 2e-4
SMOOTHING = 1e-5   # weak slope penalty: fixes v_x where the density vanishes


def lda_potential(density):
    return -iti0k0(np.pi * density)[1] / np.pi


class Chain:
    """Soft-Coulomb chain with two one-electron atoms per cell, sinc grid."""

    def __init__(self, cells, step=0.5):
        half = int(round((cells * PERIOD / 2 + PADDING) / step))
        self.step, self.pairs = step, cells
        self.x = step * (np.arange(2 * half) - half + 0.5)
        self.size = len(self.x)
        centres = PERIOD * (np.arange(cells) - (cells - 1) / 2)
        atoms = np.concatenate([centres - SHORT / 2, centres + SHORT / 2])
        self.w = 1 / np.sqrt((self.x[:, None] - self.x)**2 + 1)
        distance = self.x[:, None] - atoms
        self.v_ext = -(1 / np.sqrt(distance**2 + 1)).sum(axis=1)
        k = np.subtract.outer(np.arange(self.size), np.arange(self.size))
        sign = np.where(k % 2 == 0, 1.0, -1.0)
        self.kinetic = sign / np.where(k == 0, 1, k)**2 / step**2
        np.fill_diagonal(self.kinetic, np.pi**2 / (6 * step**2))
        slope = np.diff(np.eye(self.size), axis=0)
        self.penalty = SMOOTHING * slope.T @ slope + 1 / self.size
        guess = np.exp(-distance**2 / 2).sum(axis=1)
        guess *= 2 * cells / guess.sum()
        self.start = self.kinetic + np.diag(
            self.v_ext + self.w @ guess + lda_potential(guess / step))

    def density_matrix(self, h):
        c = eigh(h)[1][:, :self.pairs]
        return 2 * c @ c.T

    def gap(self, h):
        e = eigh(h, eigvals_only=True)
        return e[self.pairs] - e[self.pairs - 1]

    def transitions(self, h):
        e, c = eigh(h)
        occ, vir = c[:, :self.pairs], c[:, self.pairs:]
        prod = (occ[:, :, None] * vir[:, None, :]).reshape(self.size, -1)
        gaps = (e[None, self.pairs:] - e[:self.pairs, None]).ravel()
        return occ, vir, prod, gaps

    def chi(self, h):
        _, _, prod, gaps = self.transitions(h)
        return -4 * (prod / gaps) @ prod.T

    def exx_potential(self, h):
        """Local potential whose density shift equals that of HF exchange."""
        occ, vir, prod, gaps = self.transitions(h)
        p = 2 * occ @ occ.T
        nonlocal_x = -0.5 * p * self.w
        slater = -0.5 * (p**2 * self.w).sum(axis=1) / np.diag(p)
        coupling = (occ.T @ (nonlocal_x - np.diag(slater)) @ vir).ravel()
        minus_chi = 4 * (prod / gaps) @ prod.T
        shift = 4 * prod @ (coupling / gaps)
        return slater + np.linalg.solve(minus_chi + self.penalty, shift)

    def update(self, kind, h, field):
        p = self.density_matrix(h)
        n = np.diag(p)
        local = self.v_ext + field * self.x + self.w @ n
        if kind == "HF":
            return self.kinetic + np.diag(local) - 0.5 * p * self.w
        if kind == "LDA":
            local = local + lda_potential(n / self.step)
        else:
            local = local + self.exx_potential(h)
        return self.kinetic + np.diag(local)

    def solve(self, kind, field, start):
        """Self-consistent Hamiltonian by Anderson mixing."""
        h, inputs, errors = start, [], []
        for _ in range(100):
            r = self.update(kind, h, field) - h
            worst = np.abs(r).max()
            if worst < 1e-8:
                break
            inputs = (inputs + [h.ravel()])[-8:]
            errors = (errors + [r.ravel()])[-8:]
            new = inputs[-1] + 0.3 * errors[-1]
            if len(errors) > 1:
                dx = np.array([inputs[-1] - q for q in inputs[:-1]]).T
                dr = np.array([errors[-1] - q for q in errors[:-1]]).T
                weights = np.linalg.lstsq(dr, errors[-1], rcond=1e-10)[0]
                new = new - (dx + 0.3 * dr) @ weights
            h = new.reshape(h.shape)
            h = 0.5 * (h + h.T)
        assert worst < 2e-7, (kind, self.pairs, field, worst)
        return h

    def energy(self, h, field=0.0):
        """HF energy expression for the orbitals of h (nuclei left out)."""
        p = self.density_matrix(h)
        n = np.diag(p)
        return ((self.kinetic * p).sum() + n @ (self.v_ext + field * self.x)
                + 0.5 * n @ self.w @ n - 0.25 * (p**2 * self.w).sum())

    def field_alpha(self, h):
        return -self.x @ np.diag(self.density_matrix(h)) / MODEL_FIELD

    def linear_alpha(self, chi, drive, kernel):
        dn = np.linalg.solve(np.eye(self.size) - chi @ kernel, chi @ drive)
        return -self.x @ dn

    def exchange_response(self, h):
        """Induced local exchange potential per unit field (odd part)."""
        n = np.diag(self.density_matrix(h))
        v = np.diag(h - self.kinetic) - self.v_ext - self.w @ n
        v = v - MODEL_FIELD * self.x
        return (v - v[::-1]) / (2 * MODEL_FIELD)

    def drift(self, dv):
        """Slope of cell averages over the four central cells."""
        centres = PERIOD * np.array([-1.5, -0.5, 0.5, 1.5])
        means = np.array([dv[np.abs(self.x - c) < PERIOD / 2].mean()
                          for c in centres])
        return centres @ means / (centres @ centres)


# ---- uniform-gas exchange: potential against quadrature of the energy ----
def uniform_exchange_energy(n):
    kf = np.pi * n / 2

    def integrand(u):
        pair = 2 * kf / np.pi * np.sinc(kf * u / np.pi)
        return -0.5 * pair**2 / np.sqrt(u * u + 1)
    return quad(integrand, 0, 200, limit=1000, epsabs=1e-11)[0]


n_test, dn_test = 0.4, 0.005
vx_numeric = (uniform_exchange_energy(n_test + dn_test)
              - uniform_exchange_energy(n_test - dn_test)) / (2 * dn_test)
vx_formula = lda_potential(n_test)
assert abs(vx_numeric - vx_formula) < 1e-4
fx_numeric = (lda_potential(n_test + dn_test)
              - lda_potential(n_test - dn_test)) / (2 * dn_test)
assert abs(fx_numeric + k0(np.pi * n_test)) < 1e-3
print(f"uniform gas n=0.4: v_x quadrature {vx_numeric:.5f} hartree")
print(f"uniform gas n=0.4: v_x formula    {vx_formula:.5f} hartree")
print(f"uniform gas n=0.4: f_x {-k0(np.pi*n_test):.4f} hartree bohr")

# ---- model chains ----
print(f"model spacings {SHORT} and {LONG} bohr, F = {MODEL_FIELD} a.u.")
print("model alpha in a.u.: cells, HF, LDA exchange, EXX")
alphas = {}
for cells in (2, 4, 8):
    chain = Chain(cells)
    zero, on = {}, {}
    guess = chain.start
    for kind in ("LDA", "HF", "EXX"):
        zero[kind] = chain.solve(kind, 0.0, guess)
        if kind == "LDA":
            guess = zero[kind]
        on[kind] = chain.solve(kind, MODEL_FIELD, zero[kind])
        alphas[kind, cells] = chain.field_alpha(on[kind])
    print(f"  {cells}  {alphas['HF', cells]:.2f}  "
          f"{alphas['LDA', cells]:.2f}  {alphas['EXX', cells]:.2f}")

ratio = [alphas["LDA", c] / alphas["HF", c] for c in (2, 4, 8)]
exx_ratio = [alphas["EXX", c] / alphas["HF", c] for c in (2, 4, 8)]
print("LDA/HF for 2, 4, 8 cells: " + ", ".join(f"{r:.3f}" for r in ratio))
print("EXX/HF for 2, 4, 8 cells: " + ", ".join(f"{r:.3f}" for r in exx_ratio))
assert 1 < ratio[1] < ratio[2] and ratio[0] < ratio[1]
assert abs(exx_ratio[2] - 1) < 0.5 * (ratio[2] - 1)

fine = Chain(2, step=0.25)
fine_zero = fine.solve("LDA", 0.0, fine.start)
fine_alpha = fine.field_alpha(fine.solve("LDA", MODEL_FIELD, fine_zero))
grid_error = abs(fine_alpha / alphas["LDA", 2] - 1)
assert grid_error < 0.01
print(f"grid effect on LDA alpha, 2 cells: {100*grid_error:.4f} %")

# ---- is the EXX potential really the minimising local potential? ----
e_hf, e_exx, e_lda = (chain.energy(zero[k]) for k in ("HF", "EXX", "LDA"))
assert e_hf < e_exx < e_lda
for shape in (np.cos(2 * np.pi * chain.x / PERIOD), np.sin(chain.x / 5)):
    for size in (-0.02, 0.02):
        assert chain.energy(zero["EXX"] + np.diag(size * shape)) > e_exx
curvature = -2 * (chain.energy(on["EXX"], MODEL_FIELD) - e_exx) / MODEL_FIELD**2
assert abs(curvature / alphas["EXX", 8] - 1) < 0.02
print("8 cells from here on")
print(f"energy above HF: EXX {1e3*(e_exx-e_hf):.3f} mhartree")
print(f"energy above HF: LDA orbitals {1e3*(e_lda-e_hf):.3f} mhartree")
print(f"EXX alpha from energy curvature {curvature:.2f} a.u.")
gaps = {k: chain.gap(zero[k]) for k in zero}
assert gaps["HF"] > gaps["EXX"]
print("orbital gaps HF, LDA, EXX: " + ", ".join(
    f"{gaps[k]:.4f}" for k in ("HF", "LDA", "EXX")) + " hartree")

# ---- response potentials and their drift ----
dv = {k: chain.exchange_response(on[k]) for k in ("LDA", "EXX")}
g = {k: chain.drift(dv[k]) for k in dv}
print(f"drift g: LDA {g['LDA']:.4f}, EXX {g['EXX']:.4f} (units of F)")
assert g["EXX"] < 0 and abs(g["LDA"]) < 0.3 * abs(g["EXX"])

# ---- linear response: checks, splitting and exchange of ingredients ----
chi = {k: chain.chi(zero[k]) for k in zero}


def lda_kernel(kind):
    n = np.diag(chain.density_matrix(zero[kind])) / chain.step
    return chain.w - np.diag(k0(np.pi * n)) / chain.step


hartree = {k: chain.linear_alpha(chi[k], chain.x, chain.w) for k in chi}
lda_linear = chain.linear_alpha(chi["LDA"], chain.x, lda_kernel("LDA"))
exx_linear = chain.linear_alpha(chi["EXX"], chain.x + dv["EXX"], chain.w)
assert abs(lda_linear / alphas["LDA", 8] - 1) < 0.01
assert abs(exx_linear / alphas["EXX", 8] - 1) < 0.01
assert hartree["LDA"] < lda_linear
assert hartree["HF"] < alphas["HF", 8]
print(f"linear response: LDA {lda_linear:.2f}, EXX {exx_linear:.2f} a.u.")
print("Hartree-only alpha with HF, LDA, EXX orbitals: " + ", ".join(
    f"{hartree[k]:.2f}" for k in ("HF", "LDA", "EXX")) + " a.u.")
for kind in ("LDA", "EXX"):
    drift_part = g[kind] * hartree[kind]
    rest = alphas[kind, 8] - hartree[kind] - drift_part
    print(f"{kind} split: drift part {drift_part:.2f}, "
          f"remainder {rest:.2f} a.u.")

exx_orb_lda_resp = chain.linear_alpha(chi["EXX"], chain.x, lda_kernel("EXX"))
lda_orb_exx_resp = chain.linear_alpha(chi["LDA"], chain.x + dv["EXX"], chain.w)
assert exx_orb_lda_resp > alphas["EXX", 8]
assert lda_orb_exx_resp < alphas["LDA", 8]
excess = alphas["LDA", 8] - alphas["EXX", 8]
share_a = (exx_orb_lda_resp - alphas["EXX", 8]) / excess
share_b = (alphas["LDA", 8] - lda_orb_exx_resp) / excess
print(f"EXX orbitals, LDA response: {exx_orb_lda_resp:.2f} a.u.")
print(f"LDA orbitals, frozen EXX-chain response: {lda_orb_exx_resp:.2f} a.u.")
print(f"LDA-EXX excess {excess:.2f} a.u.; share due to response:")
print(f"  {share_a:.3f} with EXX orbitals, {share_b:.3f} with LDA orbitals (overstated: frozen EXX-chain potential)")

# ---- real polyenes ----
FIELD = 2e-3
CC_DOUBLE, CC_SINGLE, CH = 1.35, 1.45, 1.09   # angstrom, all angles 120 deg


def polyene(carbons, basis):
    pos = [np.zeros(2)]
    for k in range(carbons - 1):
        length = CC_DOUBLE if k % 2 == 0 else CC_SINGLE
        tilt = np.pi / 6 * (1 if k % 2 == 0 else -1)
        pos.append(pos[-1] + length * np.array([np.cos(tilt), np.sin(tilt)]))
    pos = np.array(pos) - np.mean(pos, axis=0)
    atoms = [("C", (*p, 0.0)) for p in pos]
    for k, p in enumerate(pos):
        units = [(pos[j] - p) / np.linalg.norm(pos[j] - p)
                 for j in (k - 1, k + 1) if 0 <= j < carbons]
        if len(units) == 2:
            directions = [-(units[0] + units[1])]
        else:
            c, s = -0.5, np.sqrt(3) / 2
            directions = [np.array([[c, -q], [q, c]]) @ units[0]
                          for q in (s, -s)]
        atoms += [("H", (*(p + CH * d), 0.0)) for d in directions]
    return gto.M(atom=atoms, basis=basis, unit="Angstrom", verbose=0)


def run(mol, eri, field, xc=None, dm=None):
    """SCF in a field along the chain; returns the solver and alpha."""
    mf = scf.RHF(mol) if xc is None else dft.RKS(mol)
    if xc is not None:
        mf.xc = xc
        mf.grids.atom_grid = (40, 110)
    position = mol.intor("int1e_r")[0]
    core = scf.hf.get_hcore(mol) + field * position
    mf.get_hcore = lambda *args: core
    mf._eri = eri
    mf.conv_tol = 1e-10 if xc is None else 1e-9
    mf.kernel(dm0=dm)
    assert mf.converged
    induced = -np.sum(mf.make_rdm1() * position)
    return mf, (induced / field if field else induced)


to_mv_cm = physical_constants["atomic unit of electric field"][0] / 1e8
to_a3 = (physical_constants["Bohr radius"][0] * 1e10)**3
print(f"polyenes, 6-31G, F = {FIELD} a.u. = {FIELD*to_mv_cm:.2f} MV/cm")
real = {}
for carbons in (4, 8):
    mol = polyene(carbons, "6-31g")
    eri = mol.intor("int2e", aosym="s8")
    free, free_dipole = run(mol, eri, 0.0)
    assert abs(free_dipole) < 1e-4
    hf, a_hf = run(mol, eri, FIELD, dm=free.make_rdm1())
    pbe_x, a_pbe = run(mol, eri, FIELD, "pbe,", hf.make_rdm1())
    totals = [m.e_tot + float(mp.MP2(m).kernel(with_t2=False)[0])
              for m in (free, hf)]
    a_mp2 = -2 * (totals[1] - totals[0]) / FIELD**2
    a_energy = -2 * (hf.e_tot - free.e_tot) / FIELD**2
    assert abs(a_energy / a_hf - 1) < 0.01
    real[carbons] = (a_hf, a_pbe, a_mp2)
    name = f"C{carbons}H{carbons+2}"
    for label, a in zip(("HF", "PBE exchange", "MP2"), real[carbons]):
        print(f"{name} {label}: {a:.2f} bohr^3 = {a*to_a3:.2f} A^3")
    print(f"{name} PBE exchange/HF {a_pbe/a_hf:.3f}, /MP2 {a_pbe/a_mp2:.3f}")
    if carbons == 4:
        _, a_full = run(mol, eri, FIELD, "pbe,pbe", pbe_x.make_rdm1())
        print(f"{name} PBE correlation changes alpha by "
              f"{100*(a_full/a_pbe-1):.2f} %")
        big = polyene(4, "6-31++g")
        _, a_big = run(big, big.intor("int2e", aosym="s8"), FIELD)
        print(f"{name} diffuse functions change HF alpha by "
              f"{100*(a_big/a_hf-1):.2f} %")

assert real[8][1] / real[8][0] > real[4][1] / real[4][0]
assert real[8][1] > real[8][0] and real[8][1] > real[8][2]
print("done: every assertion held")
```

Output:

```
uniform gas n=0.4: v_x quadrature -0.42439 hartree
uniform gas n=0.4: v_x formula    -0.42439 hartree
uniform gas n=0.4: f_x -0.2949 hartree bohr
model spacings 2.0 and 3.5 bohr, F = 0.0002 a.u.
model alpha in a.u.: cells, HF, LDA exchange, EXX
  2  34.08  40.24  34.00
  4  86.28  124.40  85.83
  8  199.25  339.49  197.75
LDA/HF for 2, 4, 8 cells: 1.181, 1.442, 1.704
EXX/HF for 2, 4, 8 cells: 0.998, 0.995, 0.992
grid effect on LDA alpha, 2 cells: 0.0018 %
8 cells from here on
energy above HF: EXX 8.581 mhartree
energy above HF: LDA orbitals 38.132 mhartree
EXX alpha from energy curvature 197.75 a.u.
orbital gaps HF, LDA, EXX: 0.5049, 0.1500, 0.1943 hartree
drift g: LDA 0.0068, EXX -0.5232 (units of F)
linear response: LDA 339.47, EXX 197.75 a.u.
Hartree-only alpha with HF, LDA, EXX orbitals: 78.50, 293.24, 181.45 a.u.
LDA split: drift part 2.00, remainder 44.25 a.u.
EXX split: drift part -94.93, remainder 111.23 a.u.
EXX orbitals, LDA response: 214.71 a.u.
LDA orbitals, frozen EXX-chain response: 273.41 a.u.
LDA-EXX excess 141.74 a.u.; share due to response:
  0.120 with EXX orbitals, 0.466 with LDA orbitals (overstated: frozen EXX-chain potential)
polyenes, 6-31G, F = 0.002 a.u. = 10.28 MV/cm
C4H6 HF: 77.25 bohr^3 = 11.45 A^3
C4H6 PBE exchange: 75.60 bohr^3 = 11.20 A^3
C4H6 MP2: 64.54 bohr^3 = 9.56 A^3
C4H6 PBE exchange/HF 0.979, /MP2 1.171
C4H6 PBE correlation changes alpha by -1.01 %
C4H6 diffuse functions change HF alpha by 9.62 %
C8H10 HF: 237.97 bohr^3 = 35.26 A^3
C8H10 PBE exchange: 262.57 bohr^3 = 38.91 A^3
C8H10 MP2: 188.11 bohr^3 = 27.87 A^3
C8H10 PBE exchange/HF 1.103, /MP2 1.396
done: every assertion held
```
